# Higher permittivity alone does not guarantee lower tunnelling leakage: test program

```python
# RESULT UNDER TEST: at equal capacitance, a film of relative permittivity k has
# thickness t = k*EOT/3.9, and its low-bias tunnelling exponent is 2*kappa*t,
# proportional to k*sqrt(m*phi). A higher k can therefore leak more if the
# offset phi (eV, from the electrode Fermi level) or tunnelling mass m
# (free-electron masses) is smaller. Bias V (volt) tilts the barrier.
# Lengths are in nm, energies in eV, current densities in A/cm2.
from collections import namedtuple
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import digamma, expit

Insulator = namedtuple("Insulator", "k phi m k_optical gap breakdown")
# Rough typical regimes: A silica, B hafnia, C tantala.
# The last three entries: optical permittivity, gap (eV), breakdown (MV/cm).
A = Insulator(3.9, 3.1, 0.5, 2.2, 9.0, 15.0)
B = Insulator(20.0, 1.5, 0.2, 4.0, 5.8, 5.0)
C = Insulator(25.0, 0.4, 0.2, 5.0, 4.4, 4.0)
films = [A, B, C]
EOT = 1.0
BIAS = 1.0
LOW_BIAS = 0.1
ROOM = 300.0
HOT = 400.0
ELECTRODE_FERMI = 5.0
kB = sc.k / sc.e
wave = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9
supply_constant = sc.e**3 * sc.m_e / (2 * np.pi**2 * sc.hbar**3) / 1e4


def thickness(film, eot=EOT):
    return film.k * eot / 3.9


def flat_action(film, eot=EOT):
    return 2 * thickness(film, eot) * wave * np.sqrt(film.m * film.phi)


def tilted_action(film, bias, energy=0.0, eot=EOT):
    height = film.phi - energy
    factor = 4 * thickness(film, eot) * wave * np.sqrt(film.m) / (3 * bias)
    return factor * (np.maximum(height, 0)**1.5
                     - np.maximum(height - bias, 0)**1.5)


def supply(energy, bias, temperature):
    kt = kB * temperature
    return kt * (np.logaddexp(0, -energy / kt)
                 - np.logaddexp(0, -(energy + bias) / kt))


def current(film, bias, temperature=ROOM, step=0.001):
    energy = np.arange(-12, 3, step)
    integrand = (np.exp(-tilted_action(film, bias, energy))
                 * supply(energy, bias, temperature))
    return supply_constant * film.m * np.sum(integrand) * step


def exact_transmission(film, bias, eot=EOT, slices=800):
    """Solve the normal-incidence Schrodinger equation slice by slice."""
    width = thickness(film, eot) / slices
    k_left = wave * np.sqrt(ELECTRODE_FERMI)
    k_right = wave * np.sqrt(ELECTRODE_FERMI + bias)
    psi, slope_over_mass = 1.0 + 0j, 1j * k_right
    for i in reversed(range(slices)):
        barrier = film.phi - bias * (i + 0.5) / slices
        q = np.sqrt(complex(wave**2 * film.m * barrier))
        ch, sh = np.cosh(q * width), np.sinh(q * width)
        psi, slope_over_mass = (
            psi * ch - slope_over_mass * film.m * sh / q,
            slope_over_mass * ch - psi * q * sh / film.m)
    incoming = (psi + slope_over_mass / (1j * k_left)) / 2
    return k_right / k_left / abs(incoming)**2


def state_sum_current(film, bias, temperature=ROOM):
    """Sum over total energy and parallel momentum with a numerical action."""
    t = thickness(film)
    nodes, weights = np.polynomial.legendre.leggauss(100)
    k_max = (flat_action(film) + 25) / (2 * t)
    k_par, k_weight = k_max * (nodes + 1) / 2, k_max * weights / 2
    x, x_weight = np.polynomial.legendre.leggauss(60)
    x, x_weight = (x + 1) / 2, x_weight / 2
    step = 0.01
    energies = np.arange(-bias - 0.6, 1.3, step)
    total = 0.0
    for energy in energies:
        local = wave**2 * film.m * (film.phi - bias * x - energy)
        q = np.sqrt(np.maximum(local[None, :] + k_par[:, None]**2, 0))
        transmission = np.exp(-2 * t * (q @ x_weight))
        channels = np.sum(k_weight * k_par * transmission) / (2 * np.pi)
        kt = kB * temperature
        occupation = expit(-energy / kt) - expit(-(energy + bias) / kt)
        total += occupation * channels * step
    return 2 * sc.e**2 / sc.h * total * 1e14


def image_current(film, bias, temperature=ROOM):
    """Add the classical image energy between two metal plates."""
    t = thickness(film)
    x, weights = np.polynomial.legendre.leggauss(200)
    x, weights = (x + 1) / 2, weights / 2
    coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
    image = coulomb / (4 * film.k_optical * t) * (
        digamma(x) + digamma(1 - x) + 2 * np.euler_gamma)
    step = 0.005
    energy = np.arange(-12, 3, step)
    local = film.phi - bias * x + image
    q = wave * np.sqrt(film.m * np.maximum(local - energy[:, None], 0))
    integrand = np.exp(-2 * t * (q @ weights)) * supply(energy, bias, temperature)
    return supply_constant * film.m * np.sum(integrand) * step


def two_band_action(film, bias):
    x, weights = np.polynomial.legendre.leggauss(200)
    x, weights = (x + 1) / 2, weights / 2
    local = np.maximum(film.phi - bias * x, 0)
    q = wave * np.sqrt(film.m * local * (1 - local / film.gap))
    return 2 * thickness(film) * np.sum(weights * q)


# The Schrodinger solution must show the predicted decay with thickness.
for film in films:
    measured = np.log(exact_transmission(film, 0, 1.2)
                      / exact_transmission(film, 0, 1.0))
    predicted = flat_action(film, 1.0) - flat_action(film, 1.2)
    assert abs(measured / predicted - 1) < 1e-3
    measured = np.log(exact_transmission(film, BIAS, 3.0)
                      / exact_transmission(film, BIAS, 1.0))
    predicted = (tilted_action(film, BIAS, eot=1.0)
                 - tilted_action(film, BIAS, eot=3.0))
    # Past the barrier exit, C has wave interference absent from WKB.
    tolerance = 0.08 if film.phi < BIAS else 0.01
    assert abs(measured / predicted - 1) < tolerance

# The one-dimensional current integral must equal the explicit state sum.
state_ratios = []
for film in films:
    ratio = state_sum_current(film, BIAS) / current(film, BIAS)
    state_ratios.append(ratio)
    assert abs(ratio - 1) < 0.01

# The low-bias formula is checked against the current integral at 5 K.
conductances = []
for film in films:
    action = flat_action(film)
    kappa = action / (2 * thickness(film))
    formula = (sc.e**2 * kappa / (4 * np.pi**2 * sc.hbar * thickness(film))
               * 1e14 * (1 + 1 / action) * np.exp(-action))
    numerical = current(film, 0.001, 5.0, step=0.0001) / 0.001
    assert abs(numerical / formula - 1) < 3e-3
    conductances.append(formula)

# Change permittivity alone, then the offset, to isolate the cause.
B_with_C_k = B._replace(k=C.k)
assert current(B_with_C_k, BIAS) < current(B, BIAS) < current(C, BIAS)
assert current(C, BIAS) > current(A, BIAS)
assert current(C, LOW_BIAS) < current(A, LOW_BIAS)
assert exact_transmission(C, BIAS) > exact_transmission(A, BIAS)
assert exact_transmission(C, LOW_BIAS) < exact_transmission(A, LOW_BIAS)


def log_ratio(bias):
    return np.log(current(C, bias) / current(A, bias))


signs = np.sign([log_ratio(v) for v in np.linspace(LOW_BIAS, BIAS, 19)])
assert np.count_nonzero(np.diff(signs)) == 1
crossing = brentq(log_ratio, LOW_BIAS, BIAS)
target = current(A, BIAS)
even_offset = brentq(
    lambda p: np.log(current(C._replace(phi=p), BIAS) / target), 0.4, 1.5)
even_mass = brentq(
    lambda m: np.log(current(B._replace(m=m), BIAS) / target), 0.005, 0.2)
equal_M_mass = A.k**2 * A.m * A.phi / (B.k**2 * B.phi)
equal_M_film = B._replace(m=equal_M_mass)
equal_M_action = flat_action(equal_M_film)
equal_M_current_ratio = (current(equal_M_film, 0.001, 5.0, 0.0001)
                         / current(A, 0.001, 5.0, 0.0001))
predicted_ratio = (np.sqrt(equal_M_mass * B.phi) / B.k
                   / (np.sqrt(A.m * A.phi) / A.k))
assert abs(equal_M_current_ratio / predicted_ratio - 1) < 0.005


def show(label, values, unit, style=".4g"):
    numbers = ", ".join(format(value, style) for value in values)
    print(f"{label}: {numbers} {unit}")


print("Three values on a line are for films A, B, C in that order")
show("Equivalent thickness EOT", [EOT], "nm")
show("Capacitance per area", [sc.epsilon_0 * 3.9 / (EOT * 1e-9) * 100],
     "uF/cm2")
show("Relative permittivity k", [f.k for f in films], "(no unit)")
show("Offset phi", [f.phi for f in films], "eV")
show("Tunnelling mass m", [f.m for f in films], "free-electron masses")
show("Film thickness", [thickness(f) for f in films], "nm")
show("sqrt(2 m0 * 1 eV)/hbar", [wave], "1/nm", ".5g")
show("M = k sqrt(m phi)", [f.k * np.sqrt(f.m * f.phi) for f in films],
     "sqrt(eV)")
show("Zero-bias exponent S", [flat_action(f) for f in films], "(no unit)")
show("Exponent S at 0.1 V", [tilted_action(f, LOW_BIAS) for f in films],
     "(no unit)")
show("Exponent S at 1 V", [tilted_action(f, BIAS) for f in films], "(no unit)")
show("Zero-temperature low-bias J/V", conductances, "A/(V cm2)", ".3e")
show("Current at 0.1 V, 300 K", [current(f, LOW_BIAS) for f in films],
     "A/cm2", ".3e")
show("Current at 1 V, 300 K", [current(f, BIAS) for f in films],
     "A/cm2", ".3e")
show("State sum / current integral at 1 V", state_ratios, "(ratio)", ".5f")
show("Current of B if only k becomes 25, 1 V", [current(B_with_C_k, BIAS)],
     "A/cm2", ".3e")
show("Current ratio C/B at 1 V", [current(C, BIAS) / current(B, BIAS)],
     "(ratio)", ".3e")
show("Current ratio C/A at 0.1 V",
     [current(C, LOW_BIAS) / current(A, LOW_BIAS)], "(ratio)", ".3e")
show("Current ratio C/A at 1 V", [current(C, BIAS) / target], "(ratio)")
show("Voltage where A and C leak equally", [crossing], "V")
show("Offset where k=25, m=0.2 leaks like A at 1 V", [even_offset], "eV")
show("Mass where k=20, phi=1.5 eV leaks like A at 1 V", [even_mass],
     "free-electron masses")
show("Mass giving k=20, phi=1.5 eV the same M as A", [equal_M_mass],
     "free-electron masses")
show("Exponent of that equal-M film", [equal_M_action], "(no unit)")
show("Low-bias current of equal-M film / A at 5 K", [equal_M_current_ratio],
     "(ratio)")

fields = [BIAS / thickness(f) * 10 for f in films]
show("Field at 1 V", fields, "MV/cm")
show("Rough breakdown field, input", [f.breakdown for f in films], "MV/cm")
show("Field / rough breakdown field",
     [field / f.breakdown for field, f in zip(fields, films)], "(ratio)", ".2f")
show("Optical permittivity, rough input", [f.k_optical for f in films],
     "(no unit)")
show("Current with image force, 1 V, 300 K",
     [image_current(f, BIAS) for f in films], "A/cm2", ".2e")
show("Band gap, rough input", [f.gap for f in films], "eV")
show("Two-band exponent at 1 V", [two_band_action(f, BIAS) for f in films],
     "(no unit)", ".3g")
show("Electrode Fermi energy, input", [ELECTRODE_FERMI], "eV")
show("Schrodinger / WKB transmission at 1 V",
     [exact_transmission(f, BIAS) / np.exp(-tilted_action(f, BIAS))
      for f in films], "(ratio)", ".2f")
show("Current at 1 V, 400 K", [current(f, BIAS, HOT) for f in films],
     "A/cm2", ".3e")
trap_density, attempt_rate = 1e12, 1e13
trap_current = (sc.e * trap_density * attempt_rate / 2
                * np.exp(-tilted_action(B, BIAS) / 2))
show("Assumed trap density in B", [trap_density], "1/cm2", ".1e")
show("Assumed trap attempt rate", [attempt_rate], "1/s", ".1e")
show("Trap-assisted estimate for B at 1 V", [trap_current], "A/cm2", ".1e")
mobility = 1.0
space_charge = (9 / 8 * sc.epsilon_0 / 100 * C.k * mobility * BIAS**2
                / (thickness(C) * 1e-7)**3)
show("Assumed mobility in C", [mobility], "cm2/(V s)")
show("Space-charge-limited current in C at 1 V", [space_charge],
     "A/cm2", ".1e")
print("every check passed")
```

Output:

```
Three values on a line are for films A, B, C in that order
Equivalent thickness EOT: 1 nm
Capacitance per area: 3.453 uF/cm2
Relative permittivity k: 3.9, 20, 25 (no unit)
Offset phi: 3.1, 1.5, 0.4 eV
Tunnelling mass m: 0.5, 0.2, 0.2 free-electron masses
Film thickness: 1, 5.128, 6.41 nm
sqrt(2 m0 * 1 eV)/hbar: 5.1232 1/nm
M = k sqrt(m phi): 4.855, 10.95, 7.071 sqrt(eV)
Zero-bias exponent S: 12.76, 28.78, 18.58 (no unit)
Exponent S at 0.1 V: 12.65, 28.3, 17.36 (no unit)
Exponent S at 1 V: 11.66, 23.24, 4.954 (no unit)
Zero-temperature low-bias J/V: 1.223e+04, 1.106e-04, 1.256e+00 A/(V cm2)
Current at 0.1 V, 300 K: 1.230e+03, 1.272e-05, 1.959e+00 A/cm2
Current at 1 V, 300 K: 1.461e+04, 2.348e-03, 8.872e+04 A/cm2
State sum / current integral at 1 V: 1.00000, 1.00000, 0.99999 (ratio)
Current of B if only k becomes 25, 1 V: 4.834e-06 A/cm2
Current ratio C/B at 1 V: 3.779e+07 (ratio)
Current ratio C/A at 0.1 V: 1.592e-03 (ratio)
Current ratio C/A at 1 V: 6.073 (ratio)
Voltage where A and C leak equally: 0.7089 V
Offset where k=25, m=0.2 leaks like A at 1 V: 0.4885 eV
Mass where k=20, phi=1.5 eV leaks like A at 1 V: 0.02161 free-electron masses
Mass giving k=20, phi=1.5 eV the same M as A: 0.03929 free-electron masses
Exponent of that equal-M film: 12.76 (no unit)
Low-bias current of equal-M film / A at 5 K: 0.03803 (ratio)
Field at 1 V: 10, 1.95, 1.56 MV/cm
Rough breakdown field, input: 15, 5, 4 MV/cm
Field / rough breakdown field: 0.67, 0.39, 0.39 (ratio)
Optical permittivity, rough input: 2.2, 4, 5 (no unit)
Current with image force, 1 V, 300 K: 3.26e+05, 2.46e-02, 4.97e+05 A/cm2
Band gap, rough input: 9, 5.8, 4.4 eV
Two-band exponent at 1 V: 9.82, 21, 4.82 (no unit)
Electrode Fermi energy, input: 5 eV
Schrodinger / WKB transmission at 1 V: 3.93, 3.63, 1.45 (ratio)
Current at 1 V, 400 K: 1.466e+04, 2.676e-03, 1.261e+05 A/cm2
Assumed trap density in B: 1.0e+12 1/cm2
Assumed trap attempt rate: 1.0e+13 1/s
Trap-assisted estimate for B at 1 V: 7.2e+00 A/cm2
Assumed mobility in C: 1 cm2/(V s)
Space-charge-limited current in C at 1 V: 9.5e+06 A/cm2
every check passed
```
